# Averaging the Coulomb tensor of a shell: U and J from Slater integrals

## The problem

A shell of angular momentum $l\ge1$ has $n=2l+1$ orbitals $\phi_m(\mathbf r)=R(r)Y_{lm}(\hat{\mathbf r})$, $m=-l,\dots,l$. One real radial function $R$ serves all $m$ and both spins, and $\int_0^\infty\rho\,dr=1$ with $\rho(r)=r^2R^2$. Hartree atomic units are used. The interaction tensor is

$$U_{m_1m_2m_3m_4}=\iint\phi^*_{m_1}(1)\,\phi^*_{m_2}(2)\,v(r_{12})\,\phi_{m_3}(1)\,\phi_{m_4}(2)\,d^3r_1d^3r_2, \tag{1}$$

with $v=1/r_{12}$ until part (e). The element $U_{mm'mm'}$ is a direct integral and $U_{mm'm'm}$ an exchange integral. Two averages define $U$ and $J$:

$$U=\frac{1}{n^2}\sum_{mm'}U_{mm'mm'},\qquad U-J=\frac{1}{n(n-1)}\sum_{mm'}\left(U_{mm'mm'}-U_{mm'm'm}\right). \tag{2}$$

In the second sum the terms with $m=m'$ cancel, so it has $n(n-1)=2l(2l+1)$ contributing terms. For $l=0$ it has none and $J$ is not defined. The sums over all $m,m'$ of the direct and of the exchange integrals are called $S_d$ and $S_x$. The task is to express $U$ and $J$ through radial integrals and to find what they measure.

## (a) Separate the tensor into angular and radial factors

Which multipole orders contribute?

**Solution.** Let $\gamma$ be the angle between $\mathbf r_1$ and $\mathbf r_2$, $x=\cos\gamma$, and $r_<,r_>$ the smaller and larger radius. Then $r_{12}=r_>\sqrt{1-2xt+t^2}$ with $t=r_</r_>$. The Legendre polynomials are defined by $(1-2xt+t^2)^{-1/2}=\sum_kt^kP_k(x)$, so

$$\frac1{r_{12}}=\sum_{k=0}^\infty\frac{r_<^k}{r_>^{k+1}}P_k(\cos\gamma). \tag{3}$$

To split $P_k(\cos\gamma)$ between the two electrons, consider $K_k(\hat{\mathbf r}_1,\hat{\mathbf r}_2)=\sum_qY_{kq}(\hat{\mathbf r}_1)Y^*_{kq}(\hat{\mathbf r}_2)$. A rotation maps the harmonics of order $k$ onto combinations of themselves and preserves the scalar product on the sphere, so it mixes them by a unitary matrix $A$, $Y'_j=\sum_qY_{kq}A_{qj}$. Then $\sum_jY'_j(1)Y'^*_j(2)=\sum_{qq'}Y_{kq}(1)\,(AA^\dagger)_{qq'}Y^*_{kq'}(2)=K_k$, so $K_k$ is unchanged when both points are rotated together. Rotate point 2 to the $z$ axis. There $Y_{kq}=0$ for $q\ne0$, because a function proportional to $e^{iq\varphi}$ has a single value on the axis only if it vanishes, and $Y_{k0}=\sqrt{(2k+1)/4\pi}\,P_k(\cos\theta)$ with $P_k(1)=1$. Point 1 now has polar angle $\gamma$. This gives the addition theorem,

$$\sum_qY_{kq}(\hat{\mathbf r}_1)Y^*_{kq}(\hat{\mathbf r}_2)=\frac{2k+1}{4\pi}P_k(\cos\gamma). \tag{4}$$

Insert (3) and (4) in (1). The radial part is the same for every element, because $R$ is common. It is the Slater integral

$$F^k=\int_0^\infty\!\!\int_0^\infty\rho(r_1)\rho(r_2)\frac{r_<^k}{r_>^{k+1}}\,dr_1dr_2, \tag{5}$$

with no numerical divisor absorbed in it. The angular part is $\frac{4\pi}{2k+1}\sum_q\langle m_1|Y_{kq}|m_3\rangle\langle m_2|Y^*_{kq}|m_4\rangle$. Define the Gaunt coefficient

$$c^k(m,m')=\sqrt{\frac{4\pi}{2k+1}}\int Y^*_{lm}\,Y_{k,m-m'}\,Y_{lm'}\,d\Omega. \tag{6}$$

The azimuthal integral of $e^{i(-m_1+q+m_3)\varphi}$ forces $q=m_1-m_3$ in the first factor. What remains is an integral of real functions of $\theta$, so $c^k$ is real. The second factor is the complex conjugate of $\langle m_4|Y_{kq}|m_2\rangle$, which forces $q=m_4-m_2$. Therefore

$$U_{m_1m_2m_3m_4}=\delta_{m_1+m_2,\,m_3+m_4}\sum_kc^k(m_1,m_3)\,c^k(m_4,m_2)\,F^k. \tag{7}$$

Under inversion $Y_{lm}\to(-1)^lY_{lm}$, so the integrand of (6) takes the sign $(-1)^{2l+k}$ and odd $k$ vanish. The product $Y^*_{lm}Y_{lm'}$ is a polynomial of degree $2l$ in the components of $\hat{\mathbf r}$. Such a polynomial is a combination of harmonics of order at most $2l$, so it is orthogonal to those with $k>2l$. The sum runs over $k=0,2,\dots,2l$, and the $n^4$ elements depend on $l+1$ radial numbers.

## (b) The direct average

Show that $U$ and $J$ do not depend on the orthonormal basis chosen within the shell, and find $U$.

**Solution.** Let $K(1,2)=\sum_m\phi_m(1)\phi^*_m(2)$. In the direct integrals the integrand of (1) is $|\phi_m(1)|^2|\phi_{m'}(2)|^2v$. In the exchange integrals it is $[\phi_m(2)\phi^*_m(1)][\phi_{m'}(1)\phi^*_{m'}(2)]v$. Summing over $m$ and $m'$ independently, with $K(2,1)=K(1,2)^*$,

$$S_d=\iint K(1,1)K(2,2)\,v,\qquad S_x=\iint|K(1,2)|^2\,v. \tag{8}$$

The calculation that preceded (4) shows that $K$ is unchanged by any unitary mixing of the $n$ orbitals, whether or not it is a rotation. Hence $S_d$, $S_x$, $U=S_d/n^2$ and $U-J=(S_d-S_x)/[n(n-1)]$ are the same in every orthonormal basis of the shell. The argument needs the sums over $m$ and $m'$ to be complete and independent.

By (4) with $k=l$,

$$K(1,2)=R(r_1)R(r_2)\frac{n}{4\pi}P_l(\cos\gamma),\qquad K(1,1)=R(r_1)^2\frac{n}{4\pi}. \tag{9}$$

The summed density is spherical. For any function $g$ of the relative angle, fix direction 2, take it as the polar axis for direction 1, and integrate: $\iint g\,d\Omega_1d\Omega_2=4\pi\cdot2\pi\int_{-1}^1g\,dx$. Then

$$S_d=\sum_kF^k\frac{n^2}{16\pi^2}\,8\pi^2\int_{-1}^1P_k\,dx=n^2F^0,$$

because $\int P_k\,dx=2\delta_{k0}$ by orthogonality to $P_0=1$. So

$$U=F^0. \tag{10}$$

## (c) The exchange average

Find $J$ for general $l$.

**Solution.** Equations (3), (8) and (9) give

$$S_x=\sum_kF^k\frac{n^2}{16\pi^2}\,8\pi^2\int_{-1}^1P_l^2P_k\,dx=n^2\sum_kI_{lk}F^k,\qquad I_{lk}=\frac12\int_{-1}^1P_l^2P_k\,dx. \tag{11}$$

By (7) the coefficient of $F^k$ in $S_x$ is also $\sum_{mm'}c^k(m,m')^2$, so $I_{lk}\ge0$. With $\int P_l^2dx=2/(2l+1)$, $I_{l0}=1/n$, and the $k=0$ term of $S_x$ is $nF^0$. Subtracting,

$$S_d-S_x=n^2F^0-nF^0-n^2\sum_{k>0}I_{lk}F^k .$$

Dividing by $n(n-1)$ gives $U-J=F^0-\frac{n}{n-1}\sum_{k>0}I_{lk}F^k$. With (10) and $n-1=2l$,

$$J=\frac{2l+1}{2l}\sum_{k=2,4,\dots,2l}I_{lk}\,F^k. \tag{12}$$

The monopole $F^0$ has dropped out of $J$. For the Coulomb interaction every $F^k$ is positive by (5), so $J\ge 0$. The number $I_{lk}$ equals the square of the Wigner $3j$ symbol with $l,k,l$ and zero projections; the program asserts this in exact arithmetic for $l=1$ to $5$, and the derivation does not use it.

## (d) The coefficients for p, d and f shells

Evaluate (12) for $l=1,2,3$.

**Solution.** If $P_l^2=\sum_kb_kP_k$, orthogonality gives $I_{lk}=b_k/(2k+1)$. The polynomials needed are $P_2=(3x^2-1)/2$, $P_3=(5x^3-3x)/2$, $P_4=(35x^4-30x^2+3)/8$ and $P_6=(231x^6-315x^4+105x^2-5)/16$. Solve them for the even powers in turn. First $x^2=(2P_2+1)/3$. Next $35x^4=8P_4+30x^2-3=8P_4+20P_2+7$. Last,

$$231x^6=16P_6+315x^4-105x^2+5=16P_6+(72P_4+180P_2+63)-(70P_2+35)+5,$$

so that

$$x^2=\frac{2P_2+1}{3},\quad x^4=\frac{8P_4+20P_2+7}{35},\quad x^6=\frac{16P_6+72P_4+110P_2+33}{231}. \tag{13}$$

p shell. $P_1^2=x^2$ has $b_2=2/3$, so $I_{12}=2/15$, and the prefactor $3/2$ gives $J=F^2/5$.

d shell. $P_2^2=(9x^4-6x^2+1)/4$. The coefficients are $b_4=\frac94\cdot\frac8{35}=\frac{18}{35}$, $b_2=\frac14\left(\frac{36}7-4\right)=\frac27$ and $b_0=\frac14\left(\frac95-2+1\right)=\frac15$. Then $I_{22}=\frac27\cdot\frac15=\frac2{35}$ and $I_{24}=\frac{18}{35}\cdot\frac19=\frac2{35}$. The prefactor is $5/4$, and $\frac54\cdot\frac2{35}=\frac1{14}$:

$$J_d=\frac{F^2+F^4}{14}. \tag{14}$$

f shell. $P_3^2=(25x^6-30x^4+9x^2)/4$. Term by term,

$$b_6=\frac{25\cdot16}{4\cdot231}=\frac{100}{231},\qquad b_4=\frac14\left(\frac{600}{77}-\frac{48}{7}\right)=\frac14\cdot\frac{600-528}{77}=\frac{18}{77},$$

$$b_2=\frac14\left(\frac{250}{21}-\frac{120}7+6\right)=\frac14\cdot\frac{250-360+126}{21}=\frac4{21},\qquad b_0=\frac14\left(\frac{25}7-6+3\right)=\frac17 .$$

Dividing by $5$, $9$ and $13$ gives $I_{32}=4/105$, $I_{34}=2/77$ and $I_{36}=100/3003$. The prefactor $7/6$ turns these into $2/45$, $1/33$ and $50/1287$. Their common denominator is $6435=45\cdot143=33\cdot195=1287\cdot5$, so

$$J_f=\frac{286F^2+195F^4+250F^6}{6435}. \tag{15}$$

The program checks these coefficients without Gaunt algebra. For ten random radial shapes per shell it takes the averages (2) from Gaussian repulsion integrals, which involve no multipole expansion, and fits them to $F^k$ from radial quadrature. The fit returns $0.2000000$; $0.0714286$ twice; and $0.0444444$, $0.0303030$, $0.0388500$.

## (e) Other interactions and two limits

For which $v$ do (10) and (12) survive? Test them on a constant and on a contact interaction.

**Solution.** Let $v$ be independent of spin and depend on $r_{12}$ alone. At fixed radii it is a function of $x$, so $v=\sum_kv_k(r_1,r_2)P_k(x)$ with $v_k=\frac{2k+1}2\int_{-1}^1vP_k\,dx$. Parts (a) to (d) used (3) in this form and no other property of $1/r_{12}$, apart from the sign of $J$. The results hold with $v_k$ in place of $r_<^k/r_>^{k+1}$ in (5).

For a constant $v=v_0$, $F^0=v_0$ and the other $F^k$ vanish, so $U=v_0$ and $J=0$. The definition agrees: orthonormality gives $U_{mm'mm'}=v_0$ and $U_{mm'm'm}=v_0\delta_{mm'}$, so $U-J=v_0$.

For $v=g\,\delta^3(\mathbf r_1-\mathbf r_2)$ the direct and exchange integrands coincide, so (2) demands $U-J=0$. In spherical coordinates $\delta^3=r_1^{-2}\delta(r_1-r_2)\,\delta(\Omega_1-\Omega_2)$. Completeness of the harmonics and (4) give $\delta(\Omega_1-\Omega_2)=\sum_k\frac{2k+1}{4\pi}P_k$. Hence $F^k=(2k+1)F^0$. In (12), $\sum_{k>0}(2k+1)I_{lk}=\sum_{k>0}b_k=P_l(1)^2-b_0=1-1/n$, so $J=\frac n{n-1}\cdot\frac{n-1}nF^0=U$, as required. For d this reads $(5+9)/14=1$. For f it reads $(286\cdot5+195\cdot9+250\cdot13)/6435=(1430+1755+3250)/6435=1$.

The derivation breaks in two cases. If the radial function depends on $m$, as for orbitals split by a crystal field, $F^k$ depends on the pair and cannot be taken out of the sums. If the sums cover part of the shell, $K$ is no longer given by (9). The averages (2) can still be computed in these cases, but (10) and (12) are not established for them.

A screened interaction that depends on the directions of $\mathbf r_1$ and $\mathbf r_2$ relative to a lattice is not a series in $P_k(\cos\gamma)$, and the tensor is then no longer given by (7). The averages survive. By (9), $K(1,1)K(2,2)$ and $|K(1,2)|^2$ are unchanged when both points are rotated together, so in (8) $v$ may be replaced by its average $\bar v$ over all such rotations. This average depends on $r_1$, $r_2$ and $x$ alone, and (10) and (12) hold with $v_k$ taken from $\bar v$.

## (f) What U and J measure in a many-electron shell

For $H=\sum_{i<j}v(r_{ij})$ restricted to the shell, find the mean eigenvalue at fixed electron numbers $N_\uparrow,N_\downarrow$, and for two electrons of any spin.

**Solution.** In spin orbitals $a=(m,\sigma)$, $H=\frac12\sum\langle ab|v|cd\rangle\,c^\dagger_ac^\dagger_bc_dc_c$. Its expectation value in a determinant is nonzero when the removed pair is restored. For $c=a$, $d=b$ the operator is $n_an_b$. For $c=b$, $d=a$ it is $c^\dagger_ac^\dagger_bc_ac_b=-n_an_b$, and the matrix element vanishes unless the spins are equal. Each occupied pair $a\ne b$ thus contributes $U_{mm'mm'}-\delta_{\sigma\sigma'}U_{mm'm'm}$.

The determinants with given $N_\uparrow,N_\downarrow$ are an orthonormal basis of a space that $H$ maps into itself, so the mean of their diagonal energies is the mean eigenvalue. A given orbital of spin $\sigma$ is occupied in the fraction $N_\sigma/n$ of them. Two given orbitals of the same spin are both occupied in the fraction $\binom{n-2}{N_\sigma-2}/\binom n{N_\sigma}=N_\sigma(N_\sigma-1)/[n(n-1)]$. The two spins are filled independently. Therefore

$$\bar E=\frac{N_\uparrow N_\downarrow}{n^2}S_d+\sum_\sigma\frac{N_\sigma(N_\sigma-1)}{n(n-1)}\cdot\frac{S_d-S_x}2=UN_\uparrow N_\downarrow+\frac{U-J}2\sum_\sigma N_\sigma(N_\sigma-1),$$

where the factor $\frac12$ counts each unordered pair once. With $N=N_\uparrow+N_\downarrow$, $N(N-1)=2N_\uparrow N_\downarrow+\sum_\sigma N_\sigma(N_\sigma-1)$, so

$$\bar E=\frac U2N(N-1)-\frac J2\sum_\sigma N_\sigma(N_\sigma-1). \tag{16}$$

This expression is the fully localized limit form of the double-counting energy in DFT+U. $U$ is the mean energy of a pair of opposite spin, and $U-J$ that of a pair of parallel spin. The denominators in (2) differ because two parallel electrons cannot share an orbital.

For two electrons there are $n^2$ determinants of opposite spin and $2\cdot n(n-1)/2$ of parallel spin, $n(2n-1)$ in all. The mean is $U-J(n-1)/(2n-1)=U-2lJ/(4l+1)$. For d this is $U-4J/9=F^0-2(F^2+F^4)/63$.

The sector $N_\uparrow=n$, $N_\downarrow=0$ has a single determinant, which is then an eigenstate, and (16) is its energy: $\frac12n(n-1)(U-J)$, or $10(U-J)$ for d$^5$. In sectors with several states (16) fixes the mean and says nothing about the spread, which needs the full tensor (7).

## (g) Is J the mean exchange integral?

For a d shell compute $\bar J=\frac1{20}\sum_{m\ne m'}U_{mm'm'm}$ in the complex basis $Y_{2m}$ and in a basis of real orbitals.

**Solution.** The restricted sum is $S_x$ minus the five self-repulsions $U_{mmmm}$. From (11),

$$S_x=25\left[\frac{F^0}5+\frac2{35}(F^2+F^4)\right]=5F^0+\frac{10}7(F^2+F^4).$$

Complex basis. By (7), $U_{mmmm}=\sum_kc^k(m,m)^2F^k$, and by (6), $c^k(m,m)=\int|Y_{2m}|^2P_k\,d\Omega$, with $c^0=1$. Here $x=\cos\theta$, and $|Y_{2,\pm2}|^2=\frac{15}{32\pi}(1-x^2)^2$, $|Y_{2,\pm1}|^2=\frac{15}{8\pi}(x^2-x^4)$, $|Y_{20}|^2=\frac5{4\pi}P_2^2$. By (13), $1-2x^2+x^4$ contains $\left(\frac47-\frac43\right)P_2=-\frac{16}{21}P_2$ and $\frac8{35}P_4$, while $x^2-x^4$ contains $\left(\frac23-\frac47\right)P_2=\frac2{21}P_2$ and $-\frac8{35}P_4$. The azimuth gives $2\pi$, and $\int P_k^2dx$ is $\frac25$ or $\frac29$:

$$c^2(2,2)=\frac{15}{16}\left(-\frac{16}{21}\right)\frac25=-\frac27,\quad c^2(1,1)=\frac{15}4\cdot\frac2{21}\cdot\frac25=\frac17,\quad c^2(0,0)=\frac52\cdot\frac27\cdot\frac25=\frac27,$$

$$c^4(2,2)=\frac{15}{16}\cdot\frac8{35}\cdot\frac29=\frac1{21},\quad c^4(1,1)=\frac{15}4\left(-\frac8{35}\right)\frac29=-\frac4{21},\quad c^4(0,0)=\frac52\cdot\frac{18}{35}\cdot\frac29=\frac6{21}.$$

The squares summed over $m=-2,\dots,2$ are $(4+1+4+1+4)/49=2/7$ and $(1+16+36+16+1)/441=10/63$. Then

$$\bar J_{\rm complex}=\frac1{20}\left[\left(\frac{10}7-\frac27\right)F^2+\left(\frac{90}{63}-\frac{10}{63}\right)F^4\right]=\frac{2F^2}{35}+\frac{4F^4}{63}. \tag{17}$$

Real basis. A real d orbital has the angular part $\hat{\mathbf r}^TQ\,\hat{\mathbf r}$ with $Q$ real, symmetric and traceless. Its self-repulsion is a homogeneous quartic polynomial in $Q$ and is unchanged by rotations, $Q\to OQO^T$. A rotation makes $Q$ diagonal, and further rotations permute the three eigenvalues. The self-repulsion is therefore a symmetric quartic polynomial in the eigenvalues, hence a combination of $e_1^4$, $e_1^2e_2$, $e_1e_3$ and $e_2^2$, where $e_1,e_2,e_3$ are the elementary symmetric polynomials. Since $e_1=\mathrm{tr}\,Q=0$, the term $e_2^2$ alone remains. The same argument at degree two makes the squared norm proportional to $e_2$. All normalized real d orbitals thus have the same self-repulsion. $Y_{20}$ is one of them, with $c^2=c^4=2/7$, so the value is $F^0+\frac4{49}(F^2+F^4)$. In any real orthonormal basis

$$\bar J_{\rm real}=\frac1{20}\left(\frac{70}{49}-\frac{20}{49}\right)(F^2+F^4)=\frac5{98}(F^2+F^4)=\frac57J. \tag{18}$$

So $\bar J$ depends on the basis and differs from $J$. The reason is visible in (2): $U$ averages over all pairs, including $m=m'$, and $U-J$ over $m\ne m'$. In the real basis the mean direct integral over $m\ne m'$ is $\frac1{20}\left[25F^0-5F^0-\frac{20}{49}(F^2+F^4)\right]=F^0-\frac1{49}(F^2+F^4)$. Subtracting (18) gives $F^0-\frac{2+5}{98}(F^2+F^4)=U-J$. Of $J$, five sevenths is exchange between different real orbitals and two sevenths comes from the direct integrals. Real p orbitals also share one self-repulsion, since each is a rotation of $p_z$; there the same steps give $\bar J_{\rm real}=\frac3{25}F^2=\frac35J$. The property does not extend to $l=3$: part (h) shows real f orbitals with unequal self-repulsions.

## (h) Numbers

Evaluate the results for the 3d shell of Mn$^{2+}$ (3d$^5$, $^6S$) with the orbital from restricted open-shell Hartree–Fock (ROHF) in the def2-TZVP basis, for the same orbital with $v=\mathrm{erfc}(\omega r_{12})/r_{12}$, $\omega=0.5$ bohr$^{-1}$, and for a model f shell with $R\propto r^3e^{-\alpha r^2}$, $\alpha=1$ bohr$^{-2}$.

**Solution.** Six decimals are kept to display identities for a fixed orbital; they do not indicate the accuracy of the orbital.

Bare 3d shell. The half-filled high-spin shell has a spherical density by (9), and the program asserts that the five open orbitals share one radial function. Quadrature of (5) gives $F^0=0.838259$, $F^2=0.390134$ and $F^4=0.243177$ Ha. The tensor (7) built from them differs from the directly computed repulsion integrals by at most $2\times10^{-14}$ Ha in any element. Then $F^2+F^4=0.633311$ Ha and

$$U=0.838259\ \text{Ha}=22.8\ \text{eV},\qquad J=\frac{0.633311}{14}=0.045237\ \text{Ha}=1.23\ \text{eV},$$

with $U-J=0.793023$ Ha. These are unscreened values in a frozen orbital. The direct averages (2) of the tensor agree in the real basis, the complex basis and a random unitary basis.

The restricted average does not agree between bases. Equation (18) gives $\frac5{98}(0.633311)=0.032312$ Ha. Equation (17) gives $0.022293+0.015440=0.037733$ Ha. One random unitary basis gave $0.038132$ Ha. The self-repulsion of a real orbital is $0.838259+\frac4{49}(0.633311)=0.889958$ Ha, while the complex orbitals $m=2,1,0$ have $0.870658$, $0.855044$ and $0.889958$ Ha.

Two parallel electrons in this orbital have ten states. Diagonalization gives a sevenfold level at $0.769601$ Ha and a threefold level at $0.847673$ Ha, which are $^3F$ and $^3P$ by their degeneracies $2L+1$. The mean is $(5.387207+2.543019)/10=0.793023$ Ha, which is $U-J$. The 25 states of opposite spin average to $0.838259$ Ha, and all 45 states to $0.838259-\frac49(0.045237)=0.818154$ Ha.

For d$^5$ with $N_\uparrow=3$, $N_\downarrow=2$, (16) gives $10U-\frac J2(6+2)=8.38259-0.18095=8.2016$ Ha, the mean of the 100 computed eigenvalues. They range from $7.930227$ to $8.447127$ Ha. The lowest coincides with $10(U-J)=7.930227$ Ha, the 3d–3d repulsion in the ROHF state. That this energy appears in the sector follows from spin symmetry: $H$ commutes with the spin-lowering operator, which carries the fully aligned determinant down to $M_S=\frac12$ at the same energy. That it is the lowest is what the diagonalization shows.

Short-range model interaction. The projection of part (e) gives $F^0=0.376007$, $F^2=0.381308$ and $F^4=0.243004$ Ha. So $U=10.2$ eV and $J=0.624312/14=0.044594$ Ha $=1.21$ eV, again equal to the direct tensor averages. Relative to the bare values, $U$ falls to $0.4486$ and $J$ to $0.9858$. The removed part is

$$\frac{\mathrm{erf}(\omega r_{12})}{r_{12}}=\frac{2\omega}{\sqrt\pi}\left(1-\frac{\omega^2r_{12}^2}3+\frac{\omega^4r_{12}^4}{10}-\dots\right),\qquad r_{12}^2=r_1^2+r_2^2-2r_1r_2x .$$

The term $r_{12}^{2j}$ is a polynomial of degree $j$ in $x$ and contains $P_k$ with $k\le j$. The change in $F^k$ therefore begins at $j=k$, at order $\omega^{2k+1}$, when $\omega$ is small compared with the inverse size of the orbital: $\omega$ for $F^0$, $\omega^5$ for $F^2$, $\omega^9$ for $F^4$. The decreases found here, $0.462252$, $0.008826$ and $0.000173$ Ha, fall in that order. The exponents are not tested, since one value of $\omega$ was computed, and that value is not small in the required sense: the leading term for $F^0$, $2\omega/\sqrt\pi=0.564$ Ha, exceeds the computed decrease by about a fifth. In this model $F^2$ exceeds $F^0$. That cannot occur for $1/r_{12}$, where $r_</r_>\le1$ in (5) makes $F^k$ decrease with $k$.

Model f shell. Quadrature gives $F^0=0.625142$, $F^2=0.397451$, $F^4=0.282599$ and $F^6=0.216105$ Ha. The three terms of (15) are $\frac2{45}(0.397451)=0.017665$, $\frac1{33}(0.282599)=0.008564$ and $\frac{50}{1287}(0.216105)=0.008396$ Ha. Their sum before rounding is $J=0.034624$ Ha $=0.942$ eV, and $U=0.625142$ Ha $=17.0$ eV. The self-repulsions of the seven real harmonics range from $0.655395$ to $0.685231$ Ha, so the step that led to (18) has no counterpart here. The mean exchange over $m\ne m'$ is $0.026513$ Ha in that real basis, $0.029494$ Ha in the complex basis and $0.030437$ Ha in a random unitary basis. For five f electrons with $N_\uparrow=3$, $N_\downarrow=2$, (16) gives $6.25142-0.13850=6.1129$ Ha, the mean of 735 eigenvalues that lie between $5.882031$ and $6.484356$ Ha. The numerical check printed below lists these values.

## Numbers as computed

```
l=1: P_l^2 Legendre coefficients k=0,2,..: [1/3, 2/3]
l=1: I_lk [1/3, 2/15]; J coefficients [1/5]
l=2: P_l^2 Legendre coefficients k=0,2,..: [1/5, 2/7, 18/35]
l=2: I_lk [1/5, 2/35, 2/35]; J coefficients [1/14, 1/14]
l=3: P_l^2 Legendre coefficients k=0,2,..: [1/7, 4/21, 18/77, 100/231]
l=3: I_lk [1/7, 4/105, 2/77, 100/3003]; J coefficients [2/45, 1/33, 50/1287]
d: c^2(m,m), m=2,1,0: [-2/7, 1/7, 2/7] ; c^2^2 for (2,1),(2,-1),(1,0): [6/49, 0, 1/49]
d: c^4(m,m), m=2,1,0: [1/21, -4/21, 2/7] ; c^4^2 for (2,1),(2,-1),(1,0): [5/441, 5/63, 10/147]
l=1: fitted J coefficients k=2,..: 0.2000000 (condition 25)
l=2: fitted J coefficients k=2,..: 0.0714286 0.0714286 (condition 248)
l=3: fitted J coefficients k=2,..: 0.0444444 0.0303030 0.0388500 (condition 2700)
Mn2+ ROHF/def2-TZVP total energy -1149.08594 Ha
3d: F0 0.838259, F2 0.390134, F4 0.243177 Ha, F4/F2 0.6233
3d: max tensor error, Gaunt x Slater vs direct integrals 2e-14 Ha
3d: tensor averages U 0.838259, J 0.045237 Ha
3d: formula U 0.838259 Ha = 22.810 eV, J 0.045237 Ha = 1.231 eV, U-J 0.793023 Ha
3d: self-repulsion of a real orbital 0.889958 Ha
3d: self-repulsion complex m=2,1,0: 0.870658 0.855044 0.889958 Ha
3d: mean exchange m!=m': real 0.032312, complex 0.037733, random unitary 0.038132 Ha; real/J 0.714286
d2: 3F 0.769601, 3P 0.847673, parallel mean 0.793023 Ha
d2: antiparallel mean 0.838259, mean of 45 states 0.818154 Ha
d5 (3 up, 2 down): 100 states, mean 8.201646 (formula 8.201646), range 7.930227 to 8.447127 Ha
d5 6S: 3d-3d repulsion in ROHF 7.930227, 10(U-J) 7.930227 Ha
erfc, omega 0.5 1/bohr: F0 0.376007, F2 0.381308, F4 0.243004 Ha
erfc: tensor averages U 0.376007, J 0.044594 Ha
erfc: U 10.232 eV, J 1.213 eV; ratio to bare U 0.4486, J 0.9858
f model alpha 1.0 1/bohr^2: F0 0.625142, F2 0.397451, F4 0.282599, F6 0.216105 Ha
f: F4/F2 0.7110, F6/F2 0.5437; max tensor error 3e-14 Ha
f: terms of J, k=2,4,6: 0.017665 0.008564 0.008396 Ha
f: tensor averages U 0.625142, J 0.034624 Ha
f: formula U 0.625142 Ha = 17.011 eV, J 0.034624 Ha = 0.942 eV
f: self-repulsion of real orbitals 0.655395 to 0.685231 Ha
f: mean exchange m!=m': real 0.026513, complex 0.029494, random unitary 0.030437 Ha
f5 (3 up, 2 down): 735 states, mean 6.112927 (formula 6.112927), range 5.882031 to 6.484356 Ha
```
